\section*{Fastest-growing wavelengths of a stressed surface: surface diffusion versus evaporation-condensation}

\section{Definitions and conventions}

A solid fills the region $y<h(x,t)$ and is uniform along $z$. Its surface carries a ripple
\begin{equation}
h(x,t)=a(t)\cos kx,\qquad ak\ll 1 ,
\end{equation}
of wavelength $\lambda=2\pi/k$. Without the ripple the solid has the uniform stress $\sigma_{xx}=\sigma$, $\sigma_{zz}=\sigma_z$, all other components being zero. Tension is positive. A prefix $\delta$ marks the first-order change caused by the ripple.

The following assumptions hold throughout the derivation.
\begin{enumerate}
\item The solid is isotropic and linearly elastic, with Young's modulus $E$ and Poisson ratio $\nu$, and much thicker than $\lambda$. The strain far below the surface is fixed, and $\delta\varepsilon_{zz}=0$. We write $E'=E/(1-\nu^2)$.
\item The surface is free of traction and has a constant energy $\gamma$ per area. The traction due to surface stress is neglected.
\item Elastic equilibrium is reached at once. There is no creep and no diffusion through the solid.
\item Temperature $T$ is uniform, and $|\delta\mu|\ll k_BT$, where $\mu$ is the chemical potential of a surface atom of volume $\Omega$.
\end{enumerate}

The growth rate $s(k)$ is defined by $\dot a=s\,a$. The critical wavelength $\lambda_c$ separates growing from decaying ripples, and the fastest-growing wavelength $\lambda_m$ has the largest $s$. Both refer to ripples whose wave vector lies along $x$. This is the most unstable direction when $-(1-2\nu)\le\sigma_z/\sigma\le1$, a range that includes uniaxial and equibiaxial stress; outside it, ripples in other directions have a shorter critical wavelength.

\section{The theorem}

\textbf{Theorem.} Under these assumptions, a flat surface with $\sigma\neq0$ is unstable to every ripple longer than
\begin{equation}
\lambda_c=\frac{\pi\gamma E'}{\sigma^2}.
\end{equation}
If atoms move by surface diffusion alone, $\lambda_m=\tfrac43\lambda_c$. If they move by evaporation and condensation alone, limited by the exchange at the surface itself, $\lambda_m=2\lambda_c$.

The proof has two parts. Three lemmas give the driving force, which is common to both mechanisms; the transport laws then select different wavelengths from it.

\section{The driving force}

\textbf{Lemma 1.} At the surface, $\delta\sigma_{xx}=-2\sigma ak\cos kx$.

\textit{Proof.} The vector $(-h',1)$ is normal to the surface, so zero traction means
\begin{equation}
-h'\sigma_{xx}+\sigma_{xy}=0,\qquad -h'\sigma_{xy}+\sigma_{yy}=0 .
\end{equation}
Both $\sigma_{xy}$ and $h'$ are of first order in $a$, so their product drops out. Evaluating the first-order stresses at $y=0$ instead of $y=h$ also makes only a second-order error. Hence, at $y=0$,
\begin{equation}
\sigma_{xy}=\sigma h'=-\sigma ak\sin kx,\qquad \sigma_{yy}=0 .
\end{equation}
We derive the added stresses from an Airy function $\phi$:
\begin{equation}
\delta\sigma_{xx}=\phi_{yy},\quad \sigma_{yy}=\phi_{xx},\quad \sigma_{xy}=-\phi_{xy}.
\end{equation}
Force balance is then automatic, and compatibility of the strains requires $\nabla^4\phi=0$. A solution that decays into the solid is
\begin{equation}
\phi=(A+By)e^{ky}\cos kx .
\end{equation}
Indeed $\nabla^2\phi=2kBe^{ky}\cos kx$, whose Laplacian vanishes. Since $\sigma_{yy}=-k^2(A+By)e^{ky}\cos kx$, the normal condition gives $A=0$. Then
\begin{equation}
\sigma_{xy}=kB(1+ky)e^{ky}\sin kx ,
\end{equation}
and the shear condition gives $B=-\sigma a$. Differentiating $\phi$ twice in $y$,
\begin{equation}
\delta\sigma_{xx}=-\sigma ak(2+ky)e^{ky}\cos kx ,
\end{equation}
which is the stated result at $y=0$. $\square$

Crests are partly relieved of stress, while troughs concentrate it. The disturbance reaches a depth of order $1/k$.

\textbf{Lemma 2.} The elastic energy density $w$ at the surface changes by
\begin{equation}
\delta w=-\frac{2\sigma^2}{E'}\,ak\cos kx ,
\end{equation}
whatever the value of $\sigma_z$.

\textit{Proof.} Since $w$ is quadratic in the strain, its first-order change is the initial stress times the added strain:
\begin{equation}
\delta w=\sigma\,\delta\varepsilon_{xx}+\sigma_z\,\delta\varepsilon_{zz}=\sigma\,\delta\varepsilon_{xx}.
\end{equation}
At the surface $\delta\sigma_{yy}=0$. Hooke's law with $\delta\varepsilon_{zz}=0$ therefore gives $\delta\sigma_{zz}=\nu\,\delta\sigma_{xx}$, and
\begin{equation}
\delta\varepsilon_{xx}=\frac{\delta\sigma_{xx}-\nu\,\delta\sigma_{zz}}{E}
=\frac{1-\nu^2}{E}\,\delta\sigma_{xx}=\frac{\delta\sigma_{xx}}{E'} .
\end{equation}
Lemma 1 completes the proof. $\square$

\textbf{Lemma 3.} With $k_c=2\sigma^2/(\gamma E')$,
\begin{equation}
\frac{\delta\mu}{\Omega}=-\gamma k(k_c-k)\,a\cos kx .
\label{eq:mu}
\end{equation}

\textit{Proof.} Let $U[h]$ be the elastic energy at fixed remote strain, per unit length along $z$. Add a thin layer of height $\eta(x)$, coherent with the crystal below. As a trial state, continue the old displacement field smoothly into the layer. Its energy is $U[h]+\int w\,\eta\,dx+O(\eta^2)$. The trial field leaves a traction of order $\eta$ on the new surface. The correction field that removes this traction is of order $\eta$, and it lowers the energy by an amount quadratic in itself. Relaxation thus enters at order $\eta^2$, and $\delta U/\delta h=w$.

The surface energy is $\gamma\int\sqrt{1+h'^2}\,dx$. Its variation, after one integration by parts, is
\begin{equation}
-\gamma\frac{d}{dx}\frac{h'}{\sqrt{1+h'^2}}
=-\frac{\gamma h''}{(1+h'^2)^{3/2}}\simeq\gamma k^2a\cos kx .
\end{equation}
An added atom supplies the volume $\Omega$, so $\mu/\Omega$ is the sum of the two variations, up to a constant. With Lemma 2,
\begin{equation}
\frac{\delta\mu}{\Omega}=\left(\gamma k^2-\frac{2\sigma^2k}{E'}\right)a\cos kx ,
\end{equation}
which is Eq.~(\ref{eq:mu}). $\square$

\textbf{Remark 1 (energy balance).} Let $f$ be the energy change per area of the flat surface. Raising $a$ by $da$ adds the layer $\cos kx\,da$, so $df/da$ is the average of $(\delta\mu/\Omega)\cos kx$. The average of $\cos^2kx$ is $1/2$, and integration over $a$ gives
\begin{equation}
f=\frac{\gamma k^2a^2}{4}-\frac{\sigma^2ka^2}{2E'} .
\end{equation}
The first term is the cost of extra surface; the second is the elastic energy released. For long waves the release wins, because it falls as $k$ and the cost as $k^2$. The elastic term was tested by solving the traction problem on the actual rippled surface at $ak=0.02$ and integrating the energy density through the volume. The ratio of the integral to the formula was 0.9997, both for $\sigma_z=0$ and for $\sigma_z=\sigma$.

\section{Transport and proof of the theorem}

\textbf{Surface diffusion.} Take one mobile atom per surface site, with areal density $\Omega^{-2/3}$, and let $D_s$ be the surface diffusivity. The flux along the surface, in atoms per length and time, is
\begin{equation}
J=-\frac{D_s\Omega^{-2/3}}{k_BT}\frac{\partial\mu}{\partial x} .
\end{equation}
Arc length and $x$ agree to the order needed. A strain dependence of $D_s$ would not matter either: its first-order change multiplies a gradient that is itself of first order. Conservation of atoms gives
\begin{equation}
\frac{\partial h}{\partial t}=-\Omega\frac{\partial J}{\partial x}
=M_s\frac{\partial^2}{\partial x^2}\frac{\mu}{\Omega},\qquad
M_s=\frac{D_s\Omega^{4/3}}{k_BT}.
\end{equation}
The second derivative multiplies $\cos kx$ by $-k^2$. With Eq.~(\ref{eq:mu}),
\begin{equation}
s=M_s\gamma k^3(k_c-k),\qquad
\frac{ds}{dk}=M_s\gamma k^2(3k_c-4k).
\end{equation}
The rate rises up to $k=\tfrac34k_c$ and falls beyond it. Thus
\begin{equation}
\lambda_m=\frac43\lambda_c,\qquad
s_m=M_s\gamma\,\frac{27k_c^3}{64}\,\frac{k_c}{4}
=\frac{27}{256}M_s\gamma k_c^4 .
\label{eq:sd}
\end{equation}

\textbf{Evaporation-condensation.} Let $p$ be the equilibrium vapour pressure of the flat surface, $m_a$ the atomic mass, and let every arriving atom stick. The evaporating flux per area is
\begin{equation}
\frac{p\,e^{\delta\mu/k_BT}}{\sqrt{2\pi m_ak_BT}}
\simeq\frac{p}{\sqrt{2\pi m_ak_BT}}\left(1+\frac{\delta\mu}{k_BT}\right).
\end{equation}
The arriving flux is taken as uniform. Any imbalance of the uniform parts moves the whole surface at constant speed, and we measure $h$ from this moving plane. The remainder is
\begin{equation}
\frac{\partial h}{\partial t}=-M_e\frac{\delta\mu}{\Omega},\qquad
M_e=\frac{\Omega^2p}{k_BT\sqrt{2\pi m_ak_BT}} .
\end{equation}
Therefore
\begin{equation}
s=M_e\gamma k(k_c-k),\qquad \frac{ds}{dk}=M_e\gamma(k_c-2k),
\end{equation}
and the single maximum is at $k=\tfrac12k_c$:
\begin{equation}
\lambda_m=2\lambda_c,\qquad s_m=\tfrac14M_e\gamma k_c^2 .
\label{eq:ec}
\end{equation}
In both cases $s>0$ for $0<k<k_c$ and $s<0$ for $k>k_c$. Hence $\lambda_c=2\pi/k_c=\pi\gamma E'/\sigma^2$, which completes the proof. $\blacksquare$

The threshold is a matter of energy and does not depend on the path of the atoms. The fastest wavelength does. Surface diffusion must carry atoms from trough to crest, and a shorter wave has a steeper gradient for the same difference in $\mu$ and needs fewer atoms to raise each crest by a given height. Each effect contributes one factor $k$. The product $k^2$ shifts the maximum towards the threshold. In evaporation-condensation each point exchanges atoms with the vapour independently, so no such bonus exists.

The three ingredients were also tested together. Stress and curvature were computed on the actual rippled surface with $ak_c=10^{-3}$, the transport law was applied there, and the threshold and the maximum were located numerically. The ratios $\lambda_m/\lambda_c$ came out as 1.3333 and 2.0000.

\section{Other transport conditions}

\textbf{Remark 2 (a general rule).} If transport multiplies the driving force by $k^m$ with $m>-1$, then $s\propto k^{m+1}(k_c-k)$ and
\begin{equation}
\frac{ds}{dk}\propto k^m\left[(m+1)k_c-(m+2)k\right],\qquad
\frac{\lambda_m}{\lambda_c}=\frac{m+2}{m+1}.
\end{equation}
The theorem contains the cases $m=2$ and $m=0$.

\textbf{Remark 3 (dense vapour).} The factor 2 requires exchange limited by the surface. Suppose instead that the vapour is in local equilibrium with the surface, that atoms diffuse slowly through it, and that there is no net flux between surface and vapour. The disturbance of the vapour concentration then obeys Laplace's equation in the steady state and varies as $e^{-ky}\cos kx$ above the surface. Its gradient at the surface is $k$ times its amplitude, so $m=1$ and $\lambda_m=\tfrac32\lambda_c$. A finite-difference solution of the vapour field, combined with the numerical driving force, gave 1.500.

\textbf{Remark 4 (both channels open).} If surface diffusion and surface-limited exchange act together, their rates add:
\begin{equation}
s=\gamma(M_e+M_sk^2)k(k_c-k),
\end{equation}
\begin{equation}
\frac{ds}{dk}=\gamma\left[M_e(k_c-2k)+M_sk^2(3k_c-4k)\right].
\end{equation}
The bracket is positive for $0<k\le\tfrac12k_c$ and negative for $k\ge\tfrac34k_c$. The maximum lies between, so $\tfrac43<\lambda_m/\lambda_c<2$. When $M_e=M_sk_c^2$ the ratio is 1.65. The channels are equally fast at the wavelength $2\pi\sqrt{M_s/M_e}$; shorter waves are governed by surface diffusion.

\textbf{Remark 5 (how sharply the wavelength is selected).} A rough surface contains many wavelengths. If its initial spectrum is smooth, the growing amplitude spectrum near the maximum $k_m$ has the shape $\exp[-\tfrac12|s''|t\,(k-k_m)^2]$, of width $(|s''|t)^{-1/2}$. Differentiating $ds/dk$ once more at the maximum gives $|s''|=\tfrac94M_s\gamma k_c^2$ for surface diffusion and $2M_e\gamma$ for evaporation. Dividing by the rates in Eqs.~(\ref{eq:sd}) and (\ref{eq:ec}), one finds $|s''|/s_m=64/(3k_c^2)$ and $8/k_c^2$. The widths relative to $k_m$ are therefore
\begin{equation}
\frac{\sqrt3}{6\sqrt{s_mt}}\quad\text{and}\quad\frac{1}{\sqrt2\,\sqrt{s_mt}} .
\end{equation}
At the same number $s_mt$ of e-foldings, evaporation selects its wavelength less sharply. The power spectrum, being the square of the amplitude, is narrower by $\sqrt2$ in both cases. For surface diffusion $s(k)$ is not a parabola, and the Gaussian width is accurate only after many e-foldings.

A measured wavelength identifies the mechanism only if $\lambda_c$ is known well. The two predictions differ by a factor $3/2$, and $\lambda_c\propto\sigma^{-2}$. An error in the stress by a factor $\sqrt{3/2}\approx1.22$ is enough to confuse them.

\section{A copper film on silicon}

Consider an uncapped copper film of thickness $H=1\,\mu$m at 373 K, with $\sigma=300$ MPa, $E=130$ GPa, $\nu=0.34$ and $\gamma=1.7$ J/m$^2$. These are rough typical values. Then $E'=130/(1-0.34^2)=147$ GPa and
\begin{equation}
k_c=\frac{2(3.00\times10^8)^2}{1.70\times1.470\times10^{11}}\ \text{m}^{-1}
=0.720\ \mu\text{m}^{-1},
\end{equation}
so that $\lambda_c=8.7\,\mu$m. The fastest wavelength is $11.6\,\mu$m for surface diffusion and would be $17.4\,\mu$m for evaporation-condensation.

For the rate we take a surface diffusivity with prefactor 0.1 cm$^2$/s and barrier 0.85 eV, which gives $D_s=3.3\times10^{-13}$ cm$^2$/s, and $\Omega=0.0118$ nm$^3$. Equation~(\ref{eq:sd}) yields the e-folding time
\begin{equation}
\frac1{s_m}=\frac{256\,k_BT}{27D_s\Omega^{4/3}\gamma k_c^4}
\approx4\times10^4\ \text{years}.
\end{equation}
Evaporation is slower still. A vapour pressure of $10^{-8}$ Torr at 1000 K, extrapolated with a heat of evaporation of 3.4 eV, gives an e-folding time of order $10^{31}$ years, which means that this channel is closed. Even at 1300 K, with the same inputs, the channels become equal only at a wavelength near 190 $\mu$m. These extrapolations are rough: the tabulated vapour-pressure curve of copper gives about 160 $\mu$m and $7\times10^{31}$ years instead. For this film the relevant factor is thus $4/3$.

Because $k_c\propto\sigma^2$, the surface-diffusion time varies as $\sigma^{-8}$ when all other parameters are held fixed. An e-folding time of ten years needs
\begin{equation}
\sigma=300\left(\frac{3.84\times10^4}{10}\right)^{1/8}\text{MPa}\approx840\ \text{MPa},
\end{equation}
where $\lambda_c$ is 1.1 $\mu$m. A tenfold error in $D_s$ changes this stress by the factor $10^{1/8}\approx1.33$.

\section{What the model leaves out}

\textbf{Substrate.} The film is thinner than the depth $1/k$ of the elastic disturbance, so the half-space assumption needs care. If film and substrate had equal elastic constants, the thickness would drop out: a uniform stress in the film exerts no traction on a flat interface, and the added field depends on the surface traction alone. Silicon is somewhat stiffer (here $E=165$ GPa, $\nu=0.22$). A two-layer elastic solution gives $\lambda_c=8.9\,\mu$m and $\lambda_m=11.8\,\mu$m, with the largest rate 6\% below the half-space value. The ratio is 1.328 instead of 1.333, since the thickness introduces a second length and the driving force is no longer strictly proportional to $k$.

\textbf{Anisotropy.} Young's modulus of copper runs from about 67 GPa along $\langle100\rangle$ to 191 GPa along $\langle111\rangle$. Scaling $\lambda_c$ in proportion, with $\nu$ fixed, gives 4.5 to 12.8 $\mu$m. This is a crude scaling, not an anisotropic solution, and it overstates the spread: the response to a ripple involves shear and strain in other directions, not only stretching along $x$. An anisotropic half-space with the cubic constants of copper under equibiaxial stress gives 7.5 to 9.8 $\mu$m over the (001), (110) and (111) surfaces, and 8.8 to 8.9 $\mu$m on (111). In a homogeneous half-space elastic anisotropy brings in no length, so the elastic driving force remains proportional to $k$ and the factors $4/3$ and 2 survive. A faceted surface, whose energy has a cusp at the flat orientation, lies outside the theorem.

\textbf{Surface stress.} A surface stress of order $\gamma$ exerts a normal traction of order $\gamma k^2a$ on the ripple. Compared with the shear traction $\sigma ka$ this is $\gamma k/\sigma\approx3\times10^{-3}$ at the fastest wavelength.

\textbf{Relaxation of the stress.} Of the effects estimated here, this is the largest. Atoms can diffuse from the free surface into grain boundaries and relieve the tension. Let $d$ be the grain size, $\delta_b$ the boundary width, $D_b$ its diffusivity and $M=E/(1-\nu)$ the biaxial modulus. The chemical potential differs by about $\sigma\Omega$ over the distance $H$, so the atomic flux per length of boundary is about $\delta_bD_b\sigma/(k_BTH)$. Multiplying by $\Omega$ and dividing by $H$ gives the rate at which the boundary widens; dividing by $d$ gives the strain rate. The stress falls at $M$ times this rate, hence with the time constant
\begin{equation}
\tau\approx\frac{k_BT\,H^2d}{M\Omega\,\delta_bD_b}.
\end{equation}
For $d=1\,\mu$m, $\delta_b=0.5$ nm, and $D_b$ with prefactor 0.1 cm$^2$/s and barrier 1.0 eV, $\tau$ is about half a year. This is a rough estimate: solving for the stress profile along the boundary shortens $\tau$ by a factor 3, and a change of 0.1 eV in the barrier changes it by a factor of about 20. The growth time, however, is some $8\times10^4$ times longer.

If $\sigma$ decays as $e^{-t/\tau}$, the largest rate decays as $e^{-8t/\tau}$, and no ripple can gain more than
\begin{equation}
\int_0^\infty s_m(0)\,e^{-8t/\tau}\,dt=\frac{s_m(0)\,\tau}{8}
\end{equation}
e-foldings. For the film at 300 MPa this bound is about $10^{-6}$. For an initial 840 MPa it is $0.46/(8\times10)\approx0.006$. The decay to zero assumes that the film can slide on its substrate. A bonded film keeps some stress even when the grain boundaries are fully relaxed. If this were a uniform fraction $r$ of the initial stress, the half-space formula would lower the largest growth rate by the factor $r^8$. The real remainder varies within each grain, and the critical wavelength can then far exceed the film thickness, so this factor is only a rough guide. For parallel, fully relaxed boundaries in a bonded film the mean remainder is about 0.1 at $d=H$ but about 0.6 at $d=8H$. Within these estimates a film with grains about as wide as it is thick loses most of its stress long before the surface can ripple; a coarse-grained film does not. With $d=1\,\mu$m a ripple of the fastest wavelength also spans a dozen boundaries, which act as sinks and form grooves, and the theorem does not describe this.

\textbf{Real interconnects.} A stress of a few hundred megapascals is a reasonable rough value for a copper film cooled after annealing; 840 MPa is high for a film of this thickness, and dislocation glide, which the elastic model excludes, would be expected to lower it. Finished copper lines are covered by barrier and dielectric layers, so they break the assumption of a free surface. A cap blocks the surface path, and the growth times above do not apply to a capped line. On a bare film, adsorbed impurities can change $D_s$ greatly. A change in $D_s$ alone alters the time in inverse proportion but leaves both wavelength ratios unchanged. A continuous oxide layer acts as a cap and lies outside the model. The full set of values is in the numerical output.

\section*{Values computed for the example and the checks}
\begin{verbatim}
INPUTS (rough, copper film on silicon)
Young's modulus, Poisson ratio Cu: 130 GPa, 0.34
Young's modulus, Poisson ratio Si: 165 GPa, 0.22
surface energy: 1.70 J/m2
film stress: 300 MPa
thickness, grain size: 1.0 um, 1.0 um
temperature: 373 K
atomic volume: 0.0118 nm3
atomic mass: 63.5 u
surface diffusion D0, barrier: 1.0e-01 cm2/s, 0.85 eV
boundary diffusion D0, barrier: 1.0e-01 cm2/s, 1.00 eV
boundary width: 0.5 nm
vapour pressure at 1000 K: 1.0e-08 Torr
heat of evaporation: 3.4 eV
TESTS OF THE THEORY
stress concentration / (a k): 2.00000
released energy, numerical/formula, uniaxial: 0.99970
released energy, numerical/formula, biaxial: 0.99970
critical wavenumber, numerical/formula: 0.999999
lambda_max/lambda_c, surface diffusion: 1.33333
lambda_max/lambda_c, evaporation-condensation: 2.00000
lambda_max/lambda_c, vapour diffusion: 1.5000
same ratio, both channels equal at k_c: 1.6506
COPPER FILM, HALF-SPACE THEORY
plane-strain modulus E': 147.0 GPa
critical wavenumber: 0.7203 1/um
critical wavelength: 8.72 um
fastest wavelength, surface diffusion: 11.63 um
fastest wavelength, evaporation: 17.45 um
surface diffusivity: 3.28e-13 cm2/s
vapour pressure: 1.6e-37 Torr
e-folding time, surface diffusion: 3.84e+04 years
e-folding time, evaporation: 1.5e+31 years
stress for ten-year e-folding: 842 MPa
critical wavelength at that stress: 1.108 um
NEGLECTED EFFECTS
film on Si, critical wavelength: 8.86 um
film on Si, fastest by surface diffusion: 11.77 um
film on Si, ratio of the two: 1.3282
film on Si, growth rate/half-space rate: 0.937
Young's modulus <100>, <111>: 67, 191 GPa
lambda_c scaled to these moduli: 4.5, 12.8 um
surface-stress size gamma k/sigma: 3.1e-03
biaxial modulus: 197 GPa
boundary diffusivity: 3.08e-15 cm2/s
stress relaxation time, boundaries: 0.46 years
growth time/relaxation time: 8.4e+04
equal-channel wavelength at 373 K: 2.6e+08 m
equal-channel wavelength at 1300 K: 187 um
\end{verbatim}
